Polar runaway field, its alpha scaling, and the role of umklapp

**Question.** An electron in a polar crystal gains energy from an electric field and loses it by emitting optical phonons. How strong must the field be before the phonons can no longer hold the electron back, how does that field scale with the polar coupling constant α, and why must acoustic umklapp scattering be brought in at higher energy?

**Answer.** The estimate needs the mean energy loss as a function of electron energy. I take one electron in a parabolic band of mass m, at zero temperature, so that phonons are emitted but not absorbed. The longitudinal optical phonons have one frequency ω, and the coupling is treated to leading order by the golden rule. Hartree atomic units are used, and F denotes the magnitude of the force on the electron, equal to the field strength in these units.

**The coupling**

Let ε∞ be the dielectric constant with the ions clamped and ε0 the static one, and define

Δ = 1/ε∞ − 1/ε0,  α = Δ √(m/2ω).

The strength of the coupling follows from the energy of a static unit charge. In a medium of dielectric constant ε and volume V its field energy is (1/2V) Σ_q 4π/(εq²). Letting the ions relax replaces 1/ε∞ by 1/ε0, so each wave vector q contributes the energy change −2πΔ/(Vq²).

In the phonon description the same charge displaces an oscillator. With M the coupling amplitude, completing the square gives

ω a†a + M a + M* a† = ω (a† + M/ω)(a + M*/ω) − |M|²/ω.

The lowering is |M|²/ω per mode. Equating the two results gives

|M_q|² = 2πωΔ/(Vq²).

**Energy loss per unit time**

An electron of momentum p and energy E = p²/2m emits a phonon of momentum q at an angle whose cosine is u. Energy conservation reads

p²/2m − (p² − 2pqu + q²)/2m = ω,

or

pqu/m = ω + q²/2m.  (1)

The golden-rule sum is 2π Σ_q |M_q|² δ(pqu/m − q²/2m − ω). The sum over q becomes V/(4π²) ∫q² dq ∫du, and the delta function integrated over u gives m/(pq). For any coupling that depends on q alone, therefore,

rate = (m/2πp) ∫ V|M_q|² q dq.  (2)

For the polar coupling this is

Γ = (mωΔ/p) ∫ dq/q.

The limits follow from u ≤ 1 in (1), which requires q² − 2pq + 2mω ≤ 0. Hence q lies between

q± = p ± √(p² − 2mω).

With x = E/ω we have p = √(2mωx), so q± = √(2mω) [√x ± √(x−1)]. The two brackets are reciprocals of each other, and

ln(q+/q−) = 2 ln[√x + √(x−1)] = 2t,  t = arccosh √x.

The prefactor is mωΔ/p = Δ√(mω/2)/√x = αω/√x. Each emission removes the energy ω, so the mean loss per unit time is

B(E) = ωΓ = 2αω² t/√x.  (3)

It vanishes at x = 1, where emission becomes possible. It also falls at large x, where t grows only logarithmically and the factor 1/√x wins. Between these limits there is a maximum. Writing √x = cosh t,

d/dt (t/cosh t) = (cosh t − t sinh t)/cosh² t = 0, so coth t = t.

The root is t = 1.200, which means E = 3.28 ω and B_max = 1.326 αω².

**Which maximum sets the field?**

Suppose the electron moves along the force. It gains Fv per unit time, with v = p/m. It might seem natural to set Fv equal to B_max, with v taken at 3.28 ω. But the electron must gain energy at every energy on its way up, so the condition is F > B/v everywhere. The quantity to maximize is the loss per unit path. Since v = √(2ω/m) √x,

B/v = 2αω² √(m/2ω) t/x = F0 t/x,  (4)

F0 = √2 α √m ω^(3/2) = mωΔ.

The last form follows on inserting α = Δ√(m/2ω). With x = cosh² t, the derivative of t/cosh² t vanishes when cosh t = 2t sinh t, that is, coth t = 2t. The root is t = 0.772, at E = 1.72 ω, and

F1 = 0.448 F0 = 0.633 α √m ω^(3/2).  (5)

The power maximum would have given 0.366 F0, which is 18% below F1. At that lower field an aligned electron that starts near E = ω stalls before it reaches 1.72 ω, because between the stall point and 3.28 ω the loss per unit path exceeds the force.

For an electron moving at an angle θ to the force, the mean energy balance is

dE/dt = F v cos θ − B.

Because cos θ ≤ 1, a field below F1 gives a mean energy loss at E = 1.72 ω for every direction of motion. Within the mean-energy picture F1 is thus a lower bound on the field that carries electrons over the barrier, and it is attained by aligned electrons.

The word "mean" matters. At F = F1 and at the barrier energy, ωΓ/v = F1, so the mean path between emissions is v/Γ = ω/F1. Over that path the field supplies the energy ω, while the barrier itself lies at less than two phonon energies. Individual electrons therefore fluctuate by amounts comparable with the barrier energy, and some can pass at fields below F1. The result is a scale for the onset of runaway, not a sharp threshold.

**What deflection does**

Emission also turns the electron, which weakens the heating. From (1), the momentum lost along p in one emission is

qu = (m/p)(ω + q²/2m).

Divide by p, use m/p² = 1/(2E), and weight with the emission rate. The momentum relaxation rate is

1/τ = (αω/√x)(1/2E) ∫ (dq/q)(ω + q²/2m)
 = (αω/√x)(1/2E) [2ωt + (q+² − q−²)/4m].

Since q+² − q−² = 4p√(p² − 2mω) = 4p²√(1 − 1/x), and p²/m = 2E,

1/τ = (αω/√x) [t/x + √(1 − 1/x)].  (6)

In the drift estimate the average velocity is Fτ/m and the power gained is F²τ/m. Setting this equal to B defines a stopping field at each energy:

F_s(E) = √(mB/τ).  (7)

When F < F_s the electron loses energy on average, and when F > F_s it gains. Inserting (3) and (6),

F_s² = 2mα²ω³ (t/x)[t/x + √(1 − 1/x)]
 = F0² (t/x)[t/x + √(1 − 1/x)].

The numerical maximum is F2 = 0.711 F0 = 1.006 α√m ω^(3/2), at E = 2.04 ω. It exceeds F1, as it should, because deflected electrons use the field less well.

This second estimate has its own weakness. At its barrier the drift speed is 0.62 of the electron speed, so the distribution is far from isotropic. There is also a correction when τ depends on energy. For a nearly isotropic distribution the fluctuating power F v cos θ causes diffusion in energy with coefficient D_E = F²v²τ/3 = 2F²Eτ/(3m). If g ∝ √E is the density of states and n(E) the number of electrons per unit energy, the current in energy is −g D_E d(n/g)/dE. The mean energy changes at a rate equal to the integral of this current. Integrating by parts shows that electrons at energy E gain

(1/g) d(g D_E)/dE = (F²/m)[τ + (2/3) E dτ/dE].

For a constant mean free path, τ ∝ E^(−1/2), the bracket is (2/3)τ. A simulation of such scattering gave 0.705 instead of 0.667. That excludes a factor of 1 but confirms 2/3 only to about 6%. Formula (7) drops such factors. Where the mean free path is constant, restoring the factor would raise F_s by √1.5, or 22%. At the polar barrier the correction has the opposite sign: there (6) gives a τ that grows with energy, so the bracket exceeds τ and F_s would be lowered. The estimates F1 and F2 differ by a factor of 1.6, and the onset field should not be taken as known more closely than that.

**Why the field is proportional to α**

For aligned motion the gain Fv contains no coupling constant, while the loss B is proportional to |M|² and so to α. The balance gives F ∝ α.

In the drift estimate the gain is F²τ/m. The relaxation time is inversely proportional to α and the loss is proportional to α, so

F²/α ∝ α, and again F ∝ α.

Here one factor of √α comes from energy loss and the other from deflection. If a scattering process unrelated to α, with rate R much larger than the polar 1/τ, controls the momentum, then F² = mBR and F ∝ √α. With an added fixed rate R = 20 αω, evaluated at the α of the example below, the computed power of α is 0.517, close to one half.

The linear law thus has conditions. It is a leading-order result, and it holds m and ω fixed. Since α itself contains m and ω, comparing different crystals requires the whole combination α√m ω^(3/2), or equivalently mωΔ. Three other sets of m, ω and Δ gave the same coefficient 0.633.

**Numbers for a model crystal**

Take round parameters: m = 1, ω = 0.002 Ha, ε∞ = 4 and ε0 = 5. Then

Δ = 1/4 − 1/5 = 0.05,
α = 0.05 √(1/0.004) = 0.79,
F0 = 1 × 0.002 × 0.05 = 1.00×10⁻⁴ a.u.

The two estimates are

F1 = 0.448 × 10⁻⁴ a.u. = 0.23 MV/cm,
F2 = 0.711 × 10⁻⁴ a.u. = 0.37 MV/cm.

The coupling is not small here. At E = 1.72 ω the emission rate is Γ = 2αωt/√x = 0.93 ω, so successive emissions are separated by less than one phonon period. The golden rule assumes well-separated emissions, and for these parameters both fields are therefore rough estimates. Corrections beyond the golden rule are not computed here.

**Above the barrier, polar scattering lets go**

For x ≫ 1, t = arccosh √x approaches ln(2√x) = (1/2) ln(4x), and (4) becomes

B/v → F0 ln(4x)/(2x).

The retarding force tends to zero. For any field below F1 there are consequently two energies at which an aligned electron is in balance. The lower one is stable: a small rise in energy increases the loss per path, which brings the electron back. The upper one is unstable, because a small rise there reduces the loss. At F = F1/2 the upper balance lies at E = 7.4 ω. In integrated trajectories, an aligned electron started 10% above this energy ran away, and one started 10% below it returned.

The polar barrier therefore restrains electrons that start beneath it, but not those that have got past it by a fluctuation or were injected at high energy. Containing them requires scattering that keeps its hold at high energy.

**Normal acoustic scattering helps only for a while**

Let a sound wave shift the band edge by D times the local dilation, where D is the deformation potential. For mass density ρ and sound speed c, a phonon of frequency cq has displacement amplitude 1/√(2ρVcq), and dilation brings a factor q. Hence

|M_q|² = D²q/(2ρcV).

The phonon energy is small compared with E, so the collision is nearly elastic. Then q runs from 0 to 2p, and (1) gives the fractional momentum loss qu/p = q²/(2p²). A normal process, however, has q inside the Brillouin zone, which I replace by a sphere of radius q_B. The upper limit is Q = min(2p, q_B). With K = mD²/(4πρp), equation (2) gives

B_N = K ∫ q³ dq = K Q⁴/4,
1/τ_N = (K/c) ∫ q² (q²/2p²) dq = K Q⁵/(10cp²).

As long as 2p < q_B, Q = 2p and K ∝ 1/p. The loss then grows as p³ and the relaxation rate as p². Once 2p > q_B, Q stays at q_B, so B_N ∝ 1/p and 1/τ_N ∝ 1/p³. The acoustic stopping field, √(mB_N/τ_N), falls as 1/p², or 1/E.

The polar interaction is limited to q < q_B in the same way. At high energy its loss is ω(mωΔ/p) ln(q_B/q−), and its momentum relaxation also falls as 1/p³ apart from a slowly varying part. Normal processes of both kinds thus lose their grip together. A fast electron can receive only small kicks, which turn it through ever smaller angles.

**What umklapp restores**

In an umklapp process the crystal takes up a reciprocal lattice vector, so the total momentum transfer Q can extend from q_B to 2p although the phonon stays inside the zone. As a simple model I hold the phonon energy at cq_B and the squared coupling at its zone-edge value D²q_B/(2ρcV). The added contributions are

B_U = K q_B² ∫ Q dQ = K q_B² (4p² − q_B²)/2,
1/τ_U = (K q_B/c) ∫ Q (Q²/2p²) dQ
 = K q_B (16p⁴ − q_B⁴)/(8cp²).

At large p these become

B_U → 2K q_B² p²,  1/τ_U → 2K q_B p²/c.

Because K ∝ 1/p, both grow as p. Their ratio is B_U τ_U = cq_B, one zone-edge phonon energy per relaxation time, so

F_s → √(m c q_B)/τ_U ∝ p ∝ √E.

The stopping field now rises with energy, and the √E law requires the growth of both rates. Most of the gain over normal scattering nevertheless comes from deflection. The loss per path shows why the energy loss alone does little. With K inserted it tends to a constant,

B_U/v → m²D²q_B²/(2πρ).

For D = 0.2 Ha, ρ = 600 m_e/bohr³ and q_B = 0.582 bohr⁻¹ (a cell volume of 300 bohr³), this is

0.04 × 0.339/(2π × 600) = 3.6×10⁻⁶ a.u.,

less than a tenth of F1. Taken alone, the umklapp energy loss could not stop an aligned electron at a field near F1. But umklapp does not leave it aligned: large-angle collisions cut the average velocity along the force, and with it the power the field can deliver.

With c = 0.002 a.u., the stopping fields in units of 10⁻⁵ a.u. are as follows; the last column adds acoustic umklapp, while umklapp by polar phonons is left out.

E (Ha) | polar | with normal acoustic | with umklapp
0.004 | 7.1 | 7.3 | 7.3
0.020 | 4.5 | 5.9 | 5.9
0.050 | 2.9 | 5.3 | 6.3
0.100 | 1.5 | 2.8 | 7.0
0.200 | 0.8 | 1.4 | 8.5
0.400 | 0.4 | 0.7 | 10.9

These values hold at zero temperature. At room temperature kT is 0.00095 Ha, close to the zone-edge phonon energy cq_B = 0.0012 Ha, so thermal phonons add deflection and the table cannot be used unchanged.

At 0.004 Ha, close to the polar barrier, acoustic scattering changes the zero-temperature result by about 3%, and umklapp does not contribute. In the spherical zone umklapp begins only when 2p exceeds q_B, at E = q_B²/(8m) = 0.042 Ha; the nearest faces of a real zone of the same volume lie closer, so there it can begin at a lower energy. At 0.1 Ha it raises the stopping field by a factor of 2.5, and at 0.4 Ha by about 15.

The full curve has a low-energy peak of 7.3×10⁻⁵ a.u., falls to 5.8×10⁻⁵ a.u. near 0.024 Ha, and regains its peak value at 0.118 Ha, or 3.2 eV. There acoustic scattering supplies 41% of the energy loss but 95% of the momentum relaxation. Since F_s depends on the square root of their product, removing only the acoustic loss would multiply F_s by √0.59 = 0.77, whereas removing only the acoustic deflection would multiply it by √0.05 ≈ 0.2. The drift speed at this point is 0.10 of the electron speed, so the nearly isotropic picture is much better justified here than at the polar barrier.

**What happens when the barrier is exceeded**

The slope of F_s decides stability. Where F_s rises with energy, an electron that gains a little too much meets a larger stopping field and falls back. In this model a field just above the low-energy peak therefore does not accelerate the electron without limit. Formula (7) places the new balance near 3.2 eV, where umklapp deflection acts together with polar and acoustic losses. This energy is only a rough guide, because F_s rises slowly there. The mean free path is nearly constant at such energies, so the factor dropped from (7) would raise F_s by about 20% and move the balance to a clearly lower energy.

For a field between the minimum and the peak, formula (7) gives two stable balance points, a cool one and a hot one. They are not two permanent states. Emission is random, so an electron can pass from one to the other, and over a long time its energies form a single broad distribution. For a field below the minimum formula (7) leaves only the cool balance, although random emission still lets some electrons reach much higher energies for a time. Without umklapp the hot balance near 3.2 eV disappears, and electrons above the barrier run away at fields that umklapp would contain.

So umklapp is not needed to obtain F1 or F2, and it does not alter their proportionality to α. It is needed to decide what becomes of electrons beyond the barrier. Whether they then cause breakdown depends on whether they can ionize the crystal at the energies they reach, which neither F1 nor F2 tells us.

The high-energy part is also the roughest. A parabolic band is doubtful at several electronvolts, real umklapp matrix elements vary across the zone, and scattering into other bands or by other optical modes is omitted. The energy 3.2 eV belongs to the chosen parameters. What carries over, as long as the squared coupling falls off more slowly than 1/Q at large momentum transfer Q, so that both umklapp rates still grow with p, is the mechanism: normal processes deflect a fast electron less and less, while umklapp keeps large-angle scattering available. The complete set of values is in the numerical output below.

Values computed for the example and the checks

```
mass m = 1.0 m_e; LO phonon energy = 0.0020 Ha
eps_inf = 4.0; eps_0 = 5.0; Delta = 0.0500
alpha = 0.7906; F0 = m w Delta = 1.0000e-04 a.u.
D = 0.20 Ha; rho = 600 m_e/bohr^3; c = 0.0020 a.u.
cell volume = 300 bohr^3; qB = 0.5823 1/bohr
energy where 2p = qB: 0.0424 Ha
max loss per time: t = 1.1997, E/w = 3.2767
  B_max = 4.1916e-06 a.u. = 1.3255 alpha w^2
max loss per path: t = 0.7717, E/w = 1.7235
B_max/v (too low) = 3.6612e-05 a.u. = 0.3661 F0
F1 = 4.4774e-05 a.u. = 0.4477 F0 = 0.2302 MV/cm
F1/(alpha sqrt(m) w^1.5) = 0.6332
F2 = 7.1132e-05 a.u. = 0.7113 F0 = 0.3658 MV/cm
F2 barrier at E/w = 2.0367
F2/(alpha sqrt(m) w^1.5) = 1.0060
drift speed / v at F2 barrier = 0.617
power of alpha, polar relaxation only = 1.000
power of alpha, extra fixed rate 20 alpha w = 0.517
upper crossing at F1/2, aligned: E/w = 7.411
simulated gain/(F^2 tau/m), constant free path = 0.705
stopping field in 1e-5 a.u.: polar | + normal acoustic | + umklapp
  E = 0.004 Ha: 7.112 | 7.312 | 7.312
  E = 0.020 Ha: 4.534 | 5.869 | 5.869
  E = 0.050 Ha: 2.909 | 5.349 | 6.306
  E = 0.100 Ha: 1.516 | 2.766 | 7.035
  E = 0.200 Ha: 0.788 | 1.427 | 8.525
  E = 0.400 Ha: 0.408 | 0.735 | 10.902
asymptotic power of E, no umklapp = -0.971
asymptotic power of E, with umklapp = 0.499
all processes: low-energy peak = 7.3232e-05 a.u. at 0.0043 Ha
all processes: minimum = 5.8395e-05 a.u. at 0.0238 Ha
peak value regained at E = 0.1181 Ha = 3.21 eV
drift speed / v there = 0.098
acoustic share there: loss 0.413, momentum relaxation 0.947
```
